# Capture of Physisorbed Atoms by an Isolated Circular Active Site: test program

```python
"""
Steady capture of physisorbed atoms by one circular active site.

Result under test:  J = 2 pi a L F K1(a/L) / K0(a/L),   L = sqrt(D tau)
  F   atoms supplied per area and time      D   surface diffusivity
  tau mean time before desorption           a   capture radius of the site
  J   atoms reaching the site edge by diffusion, per unit time
Direct landing on the site adds pi a^2 F.  J/F is called the capture area.
Also tested: imperfect edge, finite site density, lattice traps, limits,
and the temperature slope.  Example lengths are in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import k0, k1, i0, i1, ellipkm1
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def diffusive_area(a, L, edge_resistance=0.0):
    """J/F; edge_resistance = D/(k L) for edge reaction velocity k."""
    x = a / L
    return 2 * np.pi * a * L * k1(x) / (k0(x) + edge_resistance * k1(x))


def total_area(a, L):
    return diffusive_area(a, L) + np.pi * a**2


def cell_area(a, L, R):
    """Diffusive capture area with zero flux at the cell radius R."""
    x, X = a / L, R / L
    top = k1(x) * i1(X) - i1(x) * k1(X)
    bottom = k0(x) * i1(X) + i0(x) * k1(X)
    return 2 * np.pi * a * L * top / bottom


def lattice_areas(L, b):
    """Capture areas, landing included: one-site trap, five-site trap."""
    green_sum = 1 + 4 * L**2 / b**2          # mean number of visits, all sites
    z = 1 - 1 / green_sum                    # chance to hop before desorbing
    green_origin = 2 / np.pi * ellipkm1((1 - z) * (1 + z))
    green_neighbour = (green_origin - 1) / z
    one = b**2 * green_sum / green_origin
    five = b**2 * (1 + (green_sum - green_origin) / green_neighbour)
    return one, five


def numerical_area(a, R, edge_velocity=None):
    """J/F from the radial diffusion equation, in units L = D = tau = 1."""
    u = np.linspace(np.log(a), np.log(R), 600)

    def rhs(u, y):
        return np.vstack((y[1], np.exp(2 * u) * (y[0] - 1)))

    def boundary(inner, outer):
        if edge_velocity is None:
            return np.array([inner[0], outer[1]])
        return np.array([inner[1] - a * edge_velocity * inner[0], outer[1]])

    guess = np.vstack((1 - a / np.exp(u), np.zeros_like(u)))
    sol = solve_bvp(rhs, boundary, u, guess, tol=1e-7, max_nodes=50000)
    assert sol.success
    return 2 * np.pi * sol.y[1, 0]


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# Perfect edge, imperfect edge and finite cell against the numerical solution
worst = 0.0
for a in (0.05, 0.3, 1.0, 3.0):
    num = numerical_area(a, a + 15)
    worst = max(worst, abs(num / diffusive_area(a, 1.0) - 1))
    num = numerical_area(a, a + 15, edge_velocity=0.7)
    worst = max(worst, abs(num / diffusive_area(a, 1.0, 1 / 0.7) - 1))
    num = numerical_area(a, a + 1.2)
    worst = max(worst, abs(num / cell_area(a, 1.0, a + 1.2) - 1))
assert worst < 1e-5

# Limits of small and large sites (tolerances: next terms of the expansions)
log_limit = 2 * np.pi / (np.log(2 / 0.01) - np.euler_gamma)
assert close(numerical_area(0.01, 15), log_limit, 1e-3)
edge_limit = 2 * np.pi * 20 * (1 + 1 / 40)
assert close(numerical_area(20.0, 35.0), edge_limit, 1e-3)

# K0 as an integral and as the time-integrated density of a decaying source
for r in (0.4, 1.5):
    integral = quad(lambda t: np.exp(-r * np.cosh(t)), 0, 12)[0]
    assert close(integral, k0(r), 1e-7)
    source = quad(lambda t: np.exp(-t - r * r / (4 * t)) / (4 * np.pi * t),
                  0, np.inf)[0]
    assert close(source, k0(r) / (2 * np.pi), 1e-6)

# Area integral of the capture probability equals the edge flux
for a in (0.1, 1.0):
    captured = quad(lambda r: 2 * np.pi * r * k0(r) / k0(a), a, a + 40,
                    limit=200)[0]
    assert close(captured, numerical_area(a, a + 15), 1e-5)

# Direct solution of the hopping problem on a square lattice, L = 4 spacings
half, L_lat = 60, 4.0
size = 2 * half + 1
path = diags([np.ones(size - 1), np.ones(size - 1)], [-1, 1])
links = (kron(path, identity(size)) + kron(identity(size), path)).tocsr()
z_lat = 1 - 1 / (1 + 4 * L_lat**2)
centre = half * size + half
one_site = [centre]
five_site = [centre, centre - 1, centre + 1, centre - size, centre + size]
lattice_numeric = []
for trap in (one_site, five_site):
    free = np.ones(size**2, dtype=bool)
    free[trap] = False
    matrix = (identity(size**2) - z_lat / 4 * links).tocsr()
    source = z_lat / 4 * (links @ (~free).astype(float))
    prob = np.ones(size**2)
    prob[free] = spsolve(matrix[free][:, free].tocsc(), source[free])
    lattice_numeric.append(prob.sum())
for num, formula in zip(lattice_numeric, lattice_areas(L_lat, 1.0)):
    assert close(num, formula, 1e-4)
# K0 decay of the capture probability; 2 % allows for lattice anisotropy
assert close(prob[centre + 8] / prob[centre + 4], k0(2.0) / k0(1.0), 0.02)

# Effective continuum radii of the two lattice traps for L >> b
radius_one = 2 * np.exp(-np.euler_gamma) / np.sqrt(32)
radius_five = radius_one * np.exp(np.pi / 2)
for area, radius in zip(lattice_areas(1000.0, 1.0), (radius_one, radius_five)):
    fitted = brentq(lambda a: total_area(a, 1000.0) - area, 0.05, 3.0)
    assert close(fitted, radius, 1e-3)

# Worked example: rough model values for O on an oxidised metal chamber wall
T = 300.0                 # K
E_des, E_dif = 0.30, 0.15  # eV
attempt = 1e13            # 1/s
hop = 0.3                 # nm
site_radius = 0.3         # nm
site_density_cm2 = 1e12   # 1/cm^2
pressure_mTorr = 1.0      # partial pressure of atomic oxygen
mass_u = 15.999
kB_eV = const.k / const.e


def diffusion_length(temperature, e_des=E_des, e_dif=E_dif):
    return hop / 2 * np.exp((e_des - e_dif) / (2 * kB_eV * temperature))


kT = kB_eV * T
hop_rate = attempt * np.exp(-E_dif / kT)
D = hop**2 * hop_rate / 4
tau = np.exp(E_des / kT) / attempt
L = np.sqrt(D * tau)
assert close(L, diffusion_length(T), 1e-10)
pressure = pressure_mTorr * 1e-3 * const.torr
mass = mass_u * const.atomic_mass
F = pressure / np.sqrt(2 * np.pi * mass * const.k * T) * 1e-18
n0 = F * tau
x = site_radius / L
area_diff = diffusive_area(site_radius, L)
area_land = np.pi * site_radius**2
area_all = area_diff + area_land
N = site_density_cm2 * 1e-14
R_cell = 1 / np.sqrt(np.pi * N)

# Temperature slope of the diffusive capture area
g = k1(x) / k0(x)
power = 2 - x * (g - 1 / g)
slope = power * (E_des - E_dif) / 2
step = 0.05
high, low = T + step, T - step
change = (np.log(diffusive_area(site_radius, diffusion_length(high)))
          - np.log(diffusive_area(site_radius, diffusion_length(low))))
slope_num = change / (1 / (kB_eV * high) - 1 / (kB_eV * low))
assert close(slope_num, slope, 1e-4)

# Sizes of neglected effects
loss_isolated = N * area_all
loss_cell = N * (cell_area(site_radius, L, R_cell) + area_land)
lattice_five = lattice_areas(L, hop)[1]
extra_barrier = 0.05      # eV, on the last hop into the site
resistance = hop / L * (np.exp(extra_barrier / kT) - 1)
area_barrier = diffusive_area(site_radius, L, resistance)
pair_fraction = 4 * np.pi * D * x * g * n0 * tau
wigner = 1 + (const.h * attempt / (const.k * T))**2 / 24
area_tunnel = diffusive_area(site_radius, L * np.sqrt(wigner))
ion_flux, ion_area = 10.0, 1.0   # 1/(nm^2 s) and nm^2, rough
energy_error = 0.02       # eV
area_shift = diffusive_area(site_radius, diffusion_length(T, E_des + energy_error))
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9

print(f"Largest relative error, formulas vs solver: {worst:.1e}")
print(f"Effective radius, one-site trap: {radius_one:.4f} hop lengths")
print(f"Effective radius, five-site trap: {radius_five:.4f} hop lengths")
print(f"Temperature: {T:.0f} K;  kT: {kT:.5f} eV")
print(f"Desorption energy: {E_des:.2f} eV;  diffusion barrier: {E_dif:.2f} eV")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Hop length: {hop:.2f} nm;  capture radius a: {site_radius:.2f} nm")
print(f"Atomic O pressure: {pressure_mTorr:.1f} mTorr;  mass: {mass_u:.3f} u")
print(f"Site density: {site_density_cm2:.1e} 1/cm^2")
print(f"Supply F: {F:.4e} 1/(nm^2 s)")
print(f"Total hop rate: {hop_rate:.4e} 1/s")
print(f"Diffusivity D: {D:.4e} nm^2/s")
print(f"Desorption lifetime tau: {tau:.4e} s")
print(f"Mean hops before desorption: {hop_rate * tau:.1f}")
print(f"Diffusion length L: {L:.4f} nm;  a/L: {x:.5f}")
print(f"Far density n0: {n0:.4e} 1/nm^2")
print(f"Mean adatom number in area pi L^2: {n0 * np.pi * L**2:.3e}")
print(f"K0(a/L): {k0(x):.5f};  K1(a/L): {k1(x):.5f};  ratio: {g:.5f}")
for r in (2 * site_radius, L, 3 * L):
    print(f"n/n0 at r = {r:.3f} nm: {1 - k0(r / L) / k0(x):.4f}")
print(f"Diffusive capture area J/F: {area_diff:.3f} nm^2")
print(f"Direct landing area: {area_land:.4f} nm^2")
print(f"Total capture area: {area_all:.3f} nm^2 = {area_all / bohr_nm**2:.1f} bohr^2")
print(f"Total over landing area: {area_all / area_land:.1f}")
log_area = 2 * np.pi * L**2 / (np.log(2 / x) - np.euler_gamma)
print(f"Small-site logarithmic estimate of J/F: {log_area:.3f} nm^2")
print(f"Diffusive capture rate J: {F * area_diff:.4e} 1/s")
print(f"Total capture rate: {F * area_all:.4e} 1/s")
print(f"Mean time between captures: {1 / (F * area_all):.3e} s")
print(f"Wall loss probability, isolated sites: {loss_isolated:.4f}")
print(f"Power p of L in J/F: {power:.4f};  slope: {slope:.4f} eV")
for temperature in (300.0, 400.0, 500.0):
    length = diffusion_length(temperature)
    print(f"At {temperature:.0f} K: L = {length:.3f} nm, total area = "
          f"{total_area(site_radius, length):.3f} nm^2")
print(f"Cell radius R: {R_cell:.3f} nm;  R/L: {R_cell / L:.3f}")
print(f"Wall loss probability, finite cell: {loss_cell:.4f}")
print(f"Finite cell / isolated: {loss_cell / loss_isolated:.4f}")
print(f"Five-site lattice trap area: {lattice_five:.3f} nm^2")
print(f"Lattice / continuum total area: {lattice_five / area_all:.4f}")
print(f"Extra entrance barrier: {extra_barrier:.2f} eV;  D/(kL): {resistance:.4f}")
print(f"J with / without entrance barrier, continuum edge: {area_barrier / area_diff:.4f}")
print(f"Supply fraction lost in adatom pairs, estimate: {pair_fraction:.2e}")
print(f"Coverage n0 * hop^2: {n0 * hop**2:.2e}")
print(f"Wigner tunnelling factor on D if barrier frequency = attempt frequency: {wigner:.4f}")
print(f"J with / without that tunnelling factor: {area_tunnel / area_diff:.4f}")
print(f"Ion flux: {ion_flux:.1f} 1/(nm^2 s);  impact area: {ion_area:.1f} nm^2")
print(f"Chance of ion impact per adatom lifetime: {ion_flux * ion_area * tau:.2e}")
print(f"Energy-difference error: {energy_error:.2f} eV")
print(f"J with / without that error: {area_shift / area_diff:.4f}")
print("PASS")
```

Output:

```
Largest relative error, formulas vs solver: 2.5e-11
Effective radius, one-site trap: 0.1985 hop lengths
Effective radius, five-site trap: 0.9549 hop lengths
Temperature: 300 K;  kT: 0.02585 eV
Desorption energy: 0.30 eV;  diffusion barrier: 0.15 eV
Attempt frequency: 1.0e+13 1/s
Hop length: 0.30 nm;  capture radius a: 0.30 nm
Atomic O pressure: 1.0 mTorr;  mass: 15.999 u
Site density: 1.0e+12 1/cm^2
Supply F: 5.0704e+03 1/(nm^2 s)
Total hop rate: 3.0207e+10 1/s
Diffusivity D: 6.7966e+08 nm^2/s
Desorption lifetime tau: 1.0959e-08 s
Mean hops before desorption: 331.0
Diffusion length L: 2.7292 nm;  a/L: 0.10992
Far density n0: 5.5567e-05 1/nm^2
Mean adatom number in area pi L^2: 1.300e-03
K0(a/L): 2.33396;  K1(a/L): 8.94184;  ratio: 3.83118
n/n0 at r = 0.600 nm: 0.2876
n/n0 at r = 2.729 nm: 0.8196
n/n0 at r = 8.188 nm: 0.9851
Diffusive capture area J/F: 19.709 nm^2
Direct landing area: 0.2827 nm^2
Total capture area: 19.992 nm^2 = 7139.3 bohr^2
Total over landing area: 70.7
Small-site logarithmic estimate of J/F: 20.139 nm^2
Diffusive capture rate J: 9.9933e+04 1/s
Total capture rate: 1.0137e+05 1/s
Mean time between captures: 9.865e-06 s
Wall loss probability, isolated sites: 0.1999
Power p of L in J/F: 1.6076;  slope: 0.1206 eV
At 300 K: L = 2.729 nm, total area = 19.992 nm^2
At 400 K: L = 1.321 nm, total area = 6.638 nm^2
At 500 K: L = 0.855 nm, total area = 3.626 nm^2
Cell radius R: 5.642 nm;  R/L: 2.067
Wall loss probability, finite cell: 0.1936
Finite cell / isolated: 0.9685
Five-site lattice trap area: 19.632 nm^2
Lattice / continuum total area: 0.9820
Extra entrance barrier: 0.05 eV;  D/(kL): 0.6505
J with / without entrance barrier, continuum edge: 0.2864
Supply fraction lost in adatom pairs, estimate: 2.19e-03
Coverage n0 * hop^2: 5.00e-06
Wigner tunnelling factor on D if barrier frequency = attempt frequency: 1.1066
J with / without that tunnelling factor: 1.0850
Ion flux: 10.0 1/(nm^2 s);  impact area: 1.0 nm^2
Chance of ion impact per adatom lifetime: 1.10e-07
Energy-difference error: 0.02 eV
J with / without that error: 1.8782
PASS
```
